# Binding a second electron to a single donor: two variational derivations: test program

```python
"""Second electron on an isotropic single donor (the D- centre).

Result under test: the best function exp(-k(r1+r2)) has energy -121/128 Ry*,
above the threshold -1 Ry* (neutral donor plus free electron), while the best
exp(-a r1 - b r2) + exp(-b r1 - a r2) lies about 0.027 Ry* below it.
Symbols: a, b = exponents in units of 1/a*; a* = effective Bohr radius;
Ry* = effective Rydberg; internal energies are in effective hartree = 2 Ry*;
t = b/a; S2 = squared overlap of the two normalized orbitals.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf


# ---------- derived formulas: [kinetic, donor attraction, repulsion] ----------
def direct_repulsion(a, b):
    return a * b * (a * a + 3 * a * b + b * b) / (a + b) ** 3


def squared_overlap(a, b):
    return 64 * (a * b) ** 3 / (a + b) ** 6


def product_parts(a, b):
    return np.array([(a * a + b * b) / 2, -(a + b), direct_repulsion(a, b)])


def symmetric_parts(a, b):
    S2 = squared_overlap(a, b)
    kinetic = ((a * a + b * b) / 2 + S2 * a * b) / (1 + S2)
    repulsion = (direct_repulsion(a, b) + 5 * (a + b) * S2 / 16) / (1 + S2)
    return np.array([kinetic, -(a + b), repulsion])


def best_over_scale(parts, t):
    kinetic, attraction, repulsion = parts(1.0, t)
    return -(attraction + repulsion) ** 2 / (4 * kinetic)


# ---------- the same energies from the definition, by quadrature ----------
x_node, x_weight = np.polynomial.legendre.leggauss(200)
y_node, y_weight = np.polynomial.legendre.leggauss(100)
R_MAX = 80.0
r_far = (R_MAX * (x_node + 1) / 2)[:, None]
fraction = ((y_node + 1) / 2)[None, :]
r_near = r_far * fraction
weight = (R_MAX / 2 * x_weight)[:, None] * (y_weight / 2)[None, :]
weight = weight * r_far * r_far ** 2 * r_near ** 2


def quadrature_parts(psi):
    """Expectation values; radial derivatives by the complex-step method."""
    h = 1e-20
    total, norm = np.zeros(3), 0.0
    for p, q in ((r_far, r_near), (r_near, r_far)):
        f = psi(p, q)
        dp = np.imag(psi(p + 1j * h, q)) / h
        dq = np.imag(psi(p, q + 1j * h)) / h
        total += [np.sum(weight * (dp ** 2 + dq ** 2)) / 2,
                  -np.sum(weight * f ** 2 * (1 / p + 1 / q)),
                  np.sum(weight * f ** 2 / r_far)]
        norm += np.sum(weight * f ** 2)
    return total / norm


def product_function(a, b):
    return lambda p, q: np.exp(-a * p - b * q)


def symmetric_function(a, b):
    return lambda p, q: np.exp(-a * p - b * q) + np.exp(-b * p - a * q)


# angular average of 1/r12 equals 1/(larger radius)
for r1, r2 in ((1.0, 2.5), (3.0, 0.7)):
    average = quad(lambda c: 0.5 / math.sqrt(r1**2 + r2**2 - 2*r1*r2*c), -1, 1)[0]
    assert abs(average - 1 / max(r1, r2)) < 1e-9

for a, b in ((1.04, 0.28), (0.7, 1.3), (0.9, 0.5)):
    assert np.allclose(quadrature_parts(product_function(a, b)),
                       product_parts(a, b), atol=1e-8)
    assert np.allclose(quadrature_parts(symmetric_function(a, b)),
                       symmetric_parts(a, b), atol=1e-8)

# ---------- one common exponent ----------
common = minimize_scalar(
    lambda k: quadrature_parts(product_function(k, k)).sum(),
    bounds=(0.3, 1.5), method="bounded", options={"xatol": 1e-7})
assert abs(common.x - 11 / 16) < 1e-4
assert abs(common.fun + 121 / 256) < 1e-8
assert common.fun > -0.5

# ---------- two exponents without symmetrization never bind ----------
ratios = np.linspace(0.001, 1, 1000)
product_scan = np.array([best_over_scale(product_parts, t) for t in ratios])
assert np.all(product_scan > -0.5)
g = ratios ** 3 * (2 + ratios) / (1 + ratios) ** 3
assert np.allclose(product_scan, -(1 + g) ** 2 / (2 * (1 + ratios ** 2)), atol=1e-12)
criterion = ratios * (2 + ratios) * (2 + g) / (1 + ratios) ** 3
analytic_bound = 2 / (3 * math.sqrt(3)) * 19 / 8
assert criterion.max() <= analytic_bound < 1

# ---------- symmetrized two-exponent function ----------
symmetric_scan = np.array([best_over_scale(symmetric_parts, t) for t in ratios])
i_min = int(np.argmin(symmetric_scan))
optimum = minimize_scalar(lambda t: best_over_scale(symmetric_parts, t),
                          bounds=(ratios[i_min - 1], ratios[i_min + 1]),
                          method="bounded", options={"xatol": 1e-9})
t_best, E_sym = optimum.x, optimum.fun
T1, A1, R1 = symmetric_parts(1.0, t_best)
a_best = -(A1 + R1) / (2 * T1)
b_best = t_best * a_best
direct = minimize(lambda v: quadrature_parts(symmetric_function(*v)).sum(),
                  [0.9, 0.4], method="Nelder-Mead",
                  options={"xatol": 1e-6, "fatol": 1e-11})
assert abs(direct.fun - E_sym) < 1e-8
assert np.allclose(direct.x, [a_best, b_best], atol=1e-3)
binding = -2 * E_sym - 1
assert abs(binding - 0.027) < 0.0005
t_low = brentq(lambda t: best_over_scale(symmetric_parts, t) + 0.5, 0.01, t_best)
t_high = brentq(lambda t: best_over_scale(symmetric_parts, t) + 0.5, t_best, 1)

# what symmetrization changes with the exponents held at their optimal values
S2 = squared_overlap(a_best, b_best)
parts_product = quadrature_parts(product_function(a_best, b_best))
parts_symmetric = quadrature_parts(symmetric_function(a_best, b_best))
change = parts_symmetric - parts_product
assert abs(change[0] + S2 * (a_best - b_best) ** 2 / (2 * (1 + S2))) < 1e-8
assert abs(change[1]) < 1e-8
assert change[2] > 0 and change.sum() < 0

# ---------- one freely shaped common orbital: closed-shell Hartree-Fock ----------
s_basis = [[0, [0.01 * 2.5 ** k, 1.0]] for k in range(14)]
ion = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis={"H": s_basis}, verbose=0)
mean_field = scf.RHF(ion)
mean_field.conv_tol = 1e-10
E_hf = mean_field.kernel()
assert mean_field.converged and -0.5 < E_hf < common.fun


# ---------- larger variational function with explicit r12 ----------
# variables s = r1+r2, t = r2-r1, u = r12; polynomials are {(i,j,k): coefficient}
def multiply(p, q):
    out = {}
    for m, c in p.items():
        for n, d in q.items():
            key = (m[0] + n[0], m[1] + n[1], m[2] + n[2])
            out[key] = out.get(key, 0.0) + c * d
    return out


def integrate(p):
    return sum(c * math.factorial(i + j + k + 2) / ((j + 1) * (j + k + 2))
               for (i, j, k), c in p.items())


def correlated_energy(order):
    volume = {(2, 0, 1): 1.0, (0, 2, 1): -1.0}
    cross_su = {(1, 0, 2): 1.0, (1, 2, 0): -1.0}
    cross_tu = {(2, 1, 0): 1.0, (0, 1, 2): -1.0}
    potential = {(1, 0, 1): -4.0, (2, 0, 0): 1.0, (0, 2, 0): -1.0}
    functions = []
    for i in range(order + 1):
        for j in range(0, order - i + 1, 2):
            for k in range(order - i - j + 1):
                ds = {(i, j, k): -0.5}
                if i:
                    ds[(i - 1, j, k)] = float(i)
                dt = {(i, j - 1, k): float(j)} if j else {}
                du = {(i, j, k - 1): float(k)} if k else {}
                functions.append(({(i, j, k): 1.0}, ds, dt, du))
    n = len(functions)
    T, V, N = np.zeros((n, n)), np.zeros((n, n)), np.zeros((n, n))
    for p in range(n):
        for q in range(p + 1):
            f, fs, ft, fu = functions[p]
            h, hs, ht, hu = functions[q]
            fh = multiply(f, h)
            N[p, q] = integrate(multiply(volume, fh))
            V[p, q] = integrate(multiply(potential, fh))
            T[p, q] = sum(integrate(multiply(w, multiply(x, y))) for w, x, y in (
                (volume, fs, hs), (volume, ft, ht), (volume, fu, hu),
                (cross_su, fs, hu), (cross_su, fu, hs),
                (cross_tu, ft, hu), (cross_tu, fu, ht)))
            for M in (T, V, N):
                M[q, p] = M[p, q]
    scale = 1 / np.sqrt(np.diag(N))
    T, V, N = (M * np.outer(scale, scale) for M in (T, V, N))
    result = minimize_scalar(
        lambda z: eigh(z * z * T + z * V, N, eigvals_only=True)[0],
        bounds=(0.5, 3.0), method="bounded")
    return result.fun, n


assert abs(correlated_energy(0)[0] + 121 / 256) < 1e-8
E_corr_small, _ = correlated_energy(4)
E_corr, n_corr = correlated_energy(5)
assert abs(E_corr - E_corr_small) < 5e-4
assert E_corr < E_sym
binding_corr = -2 * E_corr - 1

# ---------- worked example: phosphorus-like donor in silicon, rough inputs ----------
m_t, m_l, eps_r = 0.19, 0.92, 11.7
donors_cm3, temperature, donor_depth_meV = 1e15, 1.5, 45.0
m_iso = 3 / (2 / m_t + 1 / m_l)
e, hbar, m0 = const.e, const.hbar, const.m_e
coulomb = e ** 2 / (4 * math.pi * const.epsilon_0 * eps_r)
mass = m_iso * m0
a_star = hbar ** 2 / (mass * coulomb)
rydberg = mass * coulomb ** 2 / (2 * hbar ** 2)
meV = 1e-3 * e
nm = 1e-9
ry_meV = rydberg / meV
hydrogen_meV = const.Rydberg * const.h * const.c / meV
assert abs(ry_meV / (hydrogen_meV * m_iso / eps_r ** 2) - 1) < 1e-7
binding_meV = binding * ry_meV


def ellipsoid_energy_meV(log_radii, mt, ml):
    """Neutral donor, exp(-sqrt(rho^2/A^2 + z^2/B^2)); A, B in Bohr radii."""
    A, B = np.exp(log_radii)
    mu, w = (y_node + 1) / 2, y_weight / 2
    inverse_r = np.sum(w / np.sqrt(A * A * (1 - mu * mu) + B * B * mu * mu))
    kinetic = (2 / (mt * A * A) + 1 / (ml * B * B)) / 6
    return 2 * hydrogen_meV * (kinetic - inverse_r / eps_r)


def neutral_depth(mt, ml):
    start = np.log([eps_r / m_iso * 1.1, eps_r / m_iso * 0.7])
    fit = minimize(ellipsoid_energy_meV, start, args=(mt, ml),
                   method="Nelder-Mead", options={"xatol": 1e-7, "fatol": 1e-9})
    return -fit.fun


assert abs(neutral_depth(m_iso, m_iso) - ry_meV) < 1e-4
spherical = minimize_scalar(lambda x: ellipsoid_energy_meV([x, x], m_t, m_l),
                            bounds=(2, 6), method="bounded")
assert abs(-spherical.fun - ry_meV) < 1e-4
aniso_meV = neutral_depth(m_t, m_l)
assert aniso_meV > ry_meV

inner_radius = 1.5 * a_star / a_best
outer_radius = 1.5 * a_star / b_best
spacing = (donors_cm3 * 1e6) ** (-1 / 3)
kV_cm = 1e5
detach_field = binding_meV * meV / (e * outer_radius) / kV_cm
neighbour_field = coulomb / (e * spacing ** 2) / kV_cm
thermal_meV = const.k * temperature / meV

print("MODEL (energies in Ry*, exponents in 1/a*)")
print(f"common exponent: {common.x:.4f}")
print(f"common-exponent energy: {2 * common.fun:.5f} Ry*")
print(f"its height above threshold: {2 * common.fun + 1:.5f} Ry*")
print(f"no-symmetrization criterion, largest value: {criterion.max():.4f}")
print(f"its analytic upper bound: {analytic_bound:.4f}")
print(f"inner exponent a: {a_best:.4f}")
print(f"outer exponent b: {b_best:.4f}")
print(f"ratio t = b/a: {t_best:.4f}")
print(f"squared overlap S2: {S2:.4f}")
print(f"direct repulsion J: {2 * direct_repulsion(a_best, b_best):.5f} Ry*")
print(f"exchange repulsion K: {2 * 5 * (a_best + b_best) * S2 / 16:.5f} Ry*")
print(f"product energy, same exponents: {2 * parts_product.sum():.5f} Ry*")
print(f"symmetrized energy: {2 * E_sym:.5f} Ry*")
print(f"binding energy: {binding:.5f} Ry*")
print(f"binding range of t: {t_low:.4f} to {t_high:.4f}")
print(f"symmetrization, kinetic change: {2 * change[0]:.5f} Ry*")
print(f"symmetrization, attraction change: {abs(2 * change[1]):.5f} Ry*")
print(f"symmetrization, repulsion change: {2 * change[2]:.5f} Ry*")
print(f"symmetrization, total change: {2 * change.sum():.5f} Ry*")
print(f"closed-shell Hartree-Fock energy: {2 * E_hf:.5f} Ry*")
print(f"r12 function, number of terms: {n_corr}")
print(f"r12 function energy: {2 * E_corr:.5f} Ry*")
print(f"r12 function binding: {binding_corr:.4f} Ry*")
print("EXAMPLE (phosphorus-like donor in Si, rough inputs)")
print(f"transverse mass: {m_t:.2f} m0")
print(f"longitudinal mass: {m_l:.2f} m0")
print(f"isotropic mass: {m_iso:.4f} m0")
print(f"relative permittivity: {eps_r:.1f}")
print(f"effective Bohr radius a*: {a_star / nm:.3f} nm")
print(f"effective Rydberg Ry*: {ry_meV:.2f} meV")
print(f"common-exponent height above threshold: {(2*common.fun+1)*ry_meV:.2f} meV")
print(f"second-electron binding: {binding_meV:.3f} meV")
print(f"inner orbital mean radius: {inner_radius / nm:.2f} nm")
print(f"outer orbital mean radius: {outer_radius / nm:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"binding with r12 function: {binding_corr * ry_meV:.2f} meV")
print(f"neutral depth, anisotropic mass: {aniso_meV:.2f} meV")
print(f"anisotropy shift of neutral depth: {aniso_meV - ry_meV:.2f} meV")
print(f"rough real donor depth (input): {donor_depth_meV:.0f} meV")
print(f"depth beyond anisotropic model: {donor_depth_meV - aniso_meV:.1f} meV")
print(f"temperature of use: {temperature:.1f} K")
print(f"thermal energy kT: {thermal_meV:.3f} meV")
print(f"binding / kT: {binding_meV / thermal_meV:.2f}")
print(f"temperature where kT = binding: {binding_meV * meV / const.k:.1f} K")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"donor spacing: {spacing / nm:.0f} nm")
print(f"detachment field scale: {detach_field:.3f} kV/cm")
print(f"field of a single charge at the donor spacing: {neighbour_field:.3f} kV/cm")
print("OK")
```

Output:

```
MODEL (energies in Ry*, exponents in 1/a*)
common exponent: 0.6875
common-exponent energy: -0.94531 Ry*
its height above threshold: 0.05469 Ry*
no-symmetrization criterion, largest value: 0.8906
its analytic upper bound: 0.9141
inner exponent a: 1.0392
outer exponent b: 0.2832
ratio t = b/a: 0.2725
squared overlap S2: 0.3051
direct repulsion J: 0.52005 Ry*
exchange repulsion K: 0.25216 Ry*
product energy, same exponents: -0.96464 Ry*
symmetrized energy: -1.02661 Ry*
binding energy: 0.02661 Ry*
binding range of t: 0.0501 to 0.4665
symmetrization, kinetic change: -0.13361 Ry*
symmetrization, attraction change: 0.00000 Ry*
symmetrization, repulsion change: 0.07165 Ry*
symmetrization, total change: -0.06196 Ry*
closed-shell Hartree-Fock energy: -0.97586 Ry*
r12 function, number of terms: 34
r12 function energy: -1.05541 Ry*
r12 function binding: 0.0554 Ry*
EXAMPLE (phosphorus-like donor in Si, rough inputs)
transverse mass: 0.19 m0
longitudinal mass: 0.92 m0
isotropic mass: 0.2583 m0
relative permittivity: 11.7
effective Bohr radius a*: 2.397 nm
effective Rydberg Ry*: 25.68 meV
common-exponent height above threshold: 1.40 meV
second-electron binding: 0.683 meV
inner orbital mean radius: 3.46 nm
outer orbital mean radius: 12.69 nm
NEGLECTED EFFECTS
binding with r12 function: 1.42 meV
neutral depth, anisotropic mass: 29.61 meV
anisotropy shift of neutral depth: 3.93 meV
rough real donor depth (input): 45 meV
depth beyond anisotropic model: 15.4 meV
temperature of use: 1.5 K
thermal energy kT: 0.129 meV
binding / kT: 5.28
temperature where kT = binding: 7.9 K
donor density: 1.0e+15 cm^-3
donor spacing: 100 nm
detachment field scale: 0.538 kV/cm
field of a single charge at the donor spacing: 0.123 kV/cm
OK
```
